# Comment on a correlation energy computed from the second-order self-energy

**The argument under review**

The argument computes the correlation energy of a closed-shell molecule in three moves.

1. The Galitskii-Migdal formula divides the total energy into a Hartree-Fock-like part, which depends on the one-body density matrix, and a term $\tfrac12\mathrm{Tr}\,\Sigma_cG$ containing the correlation self-energy.
2. The Hartree-Fock energy is stationary, so a small change of the density matrix can be ignored in the first part.
3. The second term, evaluated with the second-order self-energy and the Hartree-Fock Green's function, must therefore be the second-order Møller-Plesset (MP2) energy.

The first move is sound. The other two can be judged by evaluating both parts of the energy to the same order. Is the self-energy term equal to the MP2 energy, and does the density-matrix part really stay put?

**Conventions and the energy formula**

I use real, canonical Hartree-Fock spin orbitals with a gap between the occupied ones ($i,j$) and the virtual ones ($a,b$); $p,q,r,s$ are general. The same letters denote annihilation operators. The Hamiltonian is $H=\hat h+W$, with

$$W=\tfrac14\sum_{pqrs}\langle pq||rs\rangle\,p^\dagger q^\dagger s\,r .$$

The density matrix is $\gamma_{pq}=\langle q^\dagger p\rangle$, and its Hartree-plus-exchange potential is $v[\gamma]_{pq}=\sum_{rs}\langle pr||qs\rangle\gamma_{sr}$. Let $\gamma_0$ be the Hartree-Fock density matrix and $v_0=v[\gamma_0]$. The Fock matrix $F=h+v_0$ is diagonal, with elements $\varepsilon_p$.

To count orders, let the fluctuation potential carry a factor $\lambda$:

$$H_\lambda=\hat F+\lambda U,\qquad U=W-\hat v_0 .$$

The one-body matrix is then $h_\lambda=F-\lambda v_0$ and the interaction is $\lambda W$. The physical system has $\lambda=1$.

The Green's function $G_{pq}(\omega)$ is the Fourier transform of $-i\langle T\,p(t)q^\dagger(0)\rangle$. The symbol $\oint$ means $\int d\omega/(2\pi i)$ on a counterclockwise contour around the electron-removal poles, and $\mathrm{Tr}$ of a frequency-dependent product includes this integral. Thus $\gamma=\oint G$.

A removal pole lies at $E_N-E_n$, where $n$ labels a state with one electron fewer, and has weight $|\langle n|p|N\rangle|^2$ in $G_{pp}$. Hence

$$\mathrm{Tr}\,\omega G=\sum_p\langle p^\dagger[p,H_\lambda]\rangle=\langle\hat h_\lambda\rangle+2\lambda\langle W\rangle ,$$

because $\sum_p p^\dagger[p,\cdot]$ counts the creation operators in each term (commuting with $p$ removes one $p^\dagger$, and the prefactor $p^\dagger$ restores it): one in $\hat h_\lambda$, two in $W$. The energy $\langle\hat h_\lambda\rangle+\lambda\langle W\rangle$ is therefore $\tfrac12\mathrm{Tr}[(h_\lambda+\omega)G]$.

Dyson's equation reads $\omega G=1+(h_\lambda+\lambda v[\gamma]+\Sigma_c)G$. The unit matrix has no pole and contributes nothing, so

$$E=\underbrace{\mathrm{Tr}\,h_\lambda\gamma+\tfrac{\lambda}{2}\mathrm{Tr}\,v[\gamma]\gamma}_{\text{static part}}+\underbrace{\tfrac12\mathrm{Tr}\,\Sigma_cG}_{\text{pair part}} .$$

This is the first move. Note that $\gamma$ is the correlated density matrix.

**The second-order self-energy**

The equation of motion needs $[p,H_\lambda]=\sum_rF_{pr}r+\lambda j_p$, where

$$j_p=[p,U]=\tfrac12\sum_{qrs}\langle pq||rs\rangle q^\dagger s\,r-\sum_q(v_0)_{pq}\,q .$$

Using this equation first for $p(t)$ and then for $q^\dagger(0)$ gives, with $G_0=(\omega-F)^{-1}$,

$$G=G_0+\lambda G_0SG_0+\lambda^2G_0RG_0 .$$

Here $R_{pq}$ is the Green's function formed with $j_p$ and $j_q^\dagger$ in place of $p$ and $q^\dagger$, and $S_{pq}=\langle\{j_p,q^\dagger\}\rangle=v[\gamma]_{pq}-(v_0)_{pq}$. Since $S$ vanishes at zeroth order, $\gamma$ has no first-order change. Then $S$ is itself of second order, and its term in $G$ is of third order. To second order only $R$ remains, evaluated in the Hartree-Fock determinant; this is $\Sigma_2$.

In that determinant the $v_0$ term of $j_p$ cancels every contribution in which $j_p$ removes or adds just one particle. What remains connects to states with two particles and one hole, or with two holes and one particle:

$$\Sigma_{2,pq}(\omega)=\tfrac12\sum_{iab}\frac{\langle pi||ab\rangle\langle qi||ab\rangle}{\omega-(\varepsilon_a+\varepsilon_b-\varepsilon_i)}+\tfrac12\sum_{aij}\frac{\langle pa||ij\rangle\langle qa||ij\rangle}{\omega-(\varepsilon_i+\varepsilon_j-\varepsilon_a)} .$$

The factors $\tfrac12$ compensate for counting each pair $ab$ or $ij$ twice. The first set of poles lies above the gap, outside the contour; the second lies below it, inside.

**What the pair part gives**

Define $D_{ijab}=\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b<0$ and the amplitude $t_{ij}^{ab}=\langle ij||ab\rangle/D_{ijab}$. Second-order perturbation theory couples the determinant to double excitations only, because the singles elements of $U$ vanish for Hartree-Fock orbitals. Therefore

$$E_2=\tfrac14\sum_{ijab}\frac{\langle ij||ab\rangle^2}{D_{ijab}}=\tfrac14\sum_{ijab}D_{ijab}\,(t_{ij}^{ab})^2 .$$

The trace of $\Sigma_2G_0$ consists of terms $1/[(\omega-x)(\omega-y)]$. If both poles are inside the contour, the residues cancel; if both are outside, the integral is zero. If just $x$ is inside, the result is $1/(x-y)$.

Two combinations survive. An occupied pole of $G_0$ combines with the two-particle-one-hole poles, and a virtual pole of $G_0$ combines with the two-hole-one-particle poles:

$$\tfrac12\mathrm{Tr}\,\Sigma_2G_0=\tfrac14\sum_{ijab}\frac{\langle ij||ab\rangle^2}{\varepsilon_i-(\varepsilon_a+\varepsilon_b-\varepsilon_j)}+\tfrac14\sum_{ijab}\frac{\langle ba||ij\rangle^2}{(\varepsilon_i+\varepsilon_j-\varepsilon_a)-\varepsilon_b} .$$

Both denominators are $D_{ijab}$, and the squared integrals are equal. Each sum is $E_2$, so

$$\tfrac12\mathrm{Tr}\,\Sigma_2G_0=2E_2 .$$

The third move is wrong by a factor of two. The total energy to second order can still be right, provided that the static part changes by $-E_2$.

**Why the static part cannot be frozen**

Write $\gamma=\gamma_0+\lambda^2\delta\gamma$ through second order, with $\delta\gamma=\oint G_0\Sigma_2G_0$. In the interaction term both factors of $\gamma$ vary. Since $\mathrm{Tr}\,v[\delta\gamma]\gamma_0=\mathrm{Tr}\,v_0\delta\gamma$, the prefactor $\tfrac12$ disappears, and the change of the static part is

$$\lambda^2\left(\mathrm{Tr}\,h_\lambda\delta\gamma+\lambda\,\mathrm{Tr}\,v_0\delta\gamma\right)=\lambda^2\,\mathrm{Tr}\,F\delta\gamma .$$

As $F$ is diagonal, only diagonal elements of $\delta\gamma$ are needed. They follow from $\oint\Sigma_{2,pp}(\omega)/(\omega-\varepsilon_p)^2$.

For occupied $p=i$, the double pole is inside. The two-hole-one-particle terms then have all their poles inside and fall off as $\omega^{-3}$, so they give zero. For the others, the residue at the double pole is the derivative of $1/(\omega-e)$ at $\varepsilon_i$, namely $-1/(\varepsilon_i-e)^2$, with $e=\varepsilon_a+\varepsilon_b-\varepsilon_j$.

For virtual $p=a$, the double pole is outside. Only the two-hole-one-particle poles contribute, each with a positive factor $1/(e'-\varepsilon_a)^2$, where $e'=\varepsilon_i+\varepsilon_j-\varepsilon_b$. Thus

$$\delta\gamma_{ii}=-\tfrac12\sum_{jab}(t_{ij}^{ab})^2,\qquad \delta\gamma_{aa}=+\tfrac12\sum_{ijb}(t_{ij}^{ab})^2 .$$

Electrons move from occupied to virtual orbitals, and their number is conserved at this order. Multiplying by the orbital energies and using the symmetry of $t^2$ under $i\leftrightarrow j$ and $a\leftrightarrow b$,

$$\mathrm{Tr}\,F\delta\gamma=\tfrac14\sum_{ijab}(\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j)(t_{ij}^{ab})^2=-E_2>0 .$$

The sum of the two parts is $2E_2-E_2=E_2$.

The second move fails because Hartree-Fock stationarity is a restricted property. It holds when the density matrix remains that of a single determinant. To first order, such variations change just the occupied-virtual block, where $F$ is zero. Correlation also produces fractional occupations, and moving occupation from orbital $i$ to orbital $a$ changes the energy at the rate $\varepsilon_a-\varepsilon_i$, which the gap keeps positive.

The Hellmann-Feynman theorem gives the same balance. The second-order energy is $\lambda^2E_2$, so $\lambda\langle U\rangle=\lambda\,dE/d\lambda$ contributes $2\lambda^2E_2$, leaving $-\lambda^2E_2$ for $\langle\hat F\rangle$. At this order, correlation gains twice the net energy in the fluctuation potential and pays half of that gain back in orbital energy.

**A molecule with numbers**

Take water with O–H distances of 0.96 Å and an angle of 104.5°, in the minimal STO-3G basis with all electrons correlated. The integrals over $\omega$ were evaluated by Gauss-Legendre quadrature on a line parallel to the imaginary axis through the middle of the gap. Energies are in hartree; sums may differ in the last digit through rounding.

Each half of the pair part is $-0.03573$, and together they give $-0.07145$. The static part changes by

$$\mathrm{Tr}\,h\delta\gamma+\mathrm{Tr}\,v_0\delta\gamma=0.08009-0.04436=0.03573 .$$

The net result is $-0.07145+0.03573=-0.03573$, or $-0.97$ eV, which is the MP2 correlation energy. Adding the pair part alone to the Hartree-Fock energy of $-74.96332$ gives $-75.03477$; the MP2 total is $-74.99905$.

The change in the density matrix looks negligible: 0.0265 of ten electrons move to virtual orbitals. But each promoted electron costs on average $0.03573/0.0265\approx1.35$ hartree. A small population multiplied by a large orbital-energy difference is as large as the MP2 correlation energy itself.

**Conditions on the correction**

The energy formula must not be mixed with inconsistent ingredients. Inserting $G_0$ into the original form $\tfrac12\mathrm{Tr}[(h+\omega)G]$ at $\lambda=1$ gives

$$\tfrac12\sum_i(h_{ii}+\varepsilon_i)=\sum_ih_{ii}+\tfrac12\sum_i(v_0)_{ii},$$

which is the Hartree-Fock electronic energy, with no correlation. The split form with $\gamma_0$, $G_0$ and $\Sigma_2$ instead adds $2E_2$. The two forms were related by Dyson's equation, which this $G_0$ and $\Sigma_2$ do not satisfy together.

One may also solve $G^{-1}=\omega-F-\Sigma_2$ with both $F$ and $\Sigma_2$ held fixed, by diagonalizing a matrix that couples the orbitals to the poles of $\Sigma_2$. This $G$ contains $v_0$ where the Dyson equation above has $v[\gamma]$, so the two energy forms still differ: the split form minus the original form is $\tfrac12\mathrm{Tr}\,(v[\gamma]-v_0)\gamma\approx\tfrac12\mathrm{Tr}\,v_0\delta\gamma$. This term is of third order in $\lambda$, but here it is about half of $-0.04436$, or $-0.022$. In the split form, with $v[\gamma]$ built from the new $\gamma$, the pair part and the change of the static part for this molecule become $-0.07117$ and $+0.03540$, with sum $-0.03577$. This is close to $E_2$ but not identical, since higher powers of $\Sigma_2$ enter. The electron number is no longer guaranteed; here it differs from ten by about $10^{-5}$.

The ratio of $2$ to $-1$ is a second-order law. Diagonalizing $H_\lambda$ in the space of all 441 determinants with five electrons of each spin gives the parts without perturbation theory, within this basis. At $\lambda=1$ they are $-0.1202$ and $+0.0704$, with sum $-0.0498$; relative to that sum the factors are $2.41$ and $-1.41$. The self-energy term still cannot be read as the correlation energy, but halving it would not repair the error here.

The derivation also needs the Hartree-Fock reference and the gap. With other orbitals, single excitations enter and $\gamma$ can change at first order. If some $D_{ijab}$ approaches zero while its integral stays finite, $E_2$ and $\delta\gamma$ diverge and the expansion fails.

**Recommendation**

The argument should retain the pair part $2E_2$ and, instead of freezing the static part at its Hartree-Fock value, add the second-order change of that part, $\mathrm{Tr}\,F\delta\gamma=-E_2$. If only the MP2 energy is wanted, $\tfrac14\mathrm{Tr}\,\Sigma_2G_0$ gives it directly.
